# Linear Dresselhaus coupling of a (001) quantum-well subband

An electron in a III-V channel moves freely in the plane of the well, while the barriers hold it in a standing wave across the well. In the bulk crystal, the absence of inversion symmetry splits the spin states, except along special directions, by an energy cubic in the wavevector. One might expect this splitting to be negligible in a channel at low electron density, where the in-plane wavevector is small. The standing wave, however, keeps a mean squared momentum across the well even when the in-plane motion stops. Two powers of the cubic term can come from confinement, leaving one power for the in-plane motion.

## The bulk coupling

Let $x,y,z$ be the cube axes and $z$ the growth direction. Wavevectors are in nm$^{-1}$, energies in eV, and $\sigma_i$ are Pauli matrices. The bulk coupling is

$$H_D=\gamma\,\boldsymbol\sigma\cdot\boldsymbol\kappa,\qquad \boldsymbol\kappa=\begin{pmatrix}k_x(k_y^2-k_z^2)\\ k_y(k_z^2-k_x^2)\\ k_z(k_x^2-k_y^2)\end{pmatrix}. \tag{1}$$

Its form and the energy dependence of $\gamma$ follow from a model with an s conduction state at energy zero, valence states $X_i$ with gap $E_g$ and spin-orbit splitting $\Delta$, and upper p states $X_i'$ at energy $E'$, whose own spin-orbit splitting is neglected; a splitting of 0.2 eV above $E'$ would raise $\gamma$ by about 12% for the parameters used below. With real band-edge functions, momentum matrix elements are imaginary. Tetrahedral symmetry permits

$$\langle S|H|X_i\rangle=iPk_i,\quad \langle X_i|H|X'_j\rangle=iP_m\sum_l|\epsilon_{ijl}|k_l,\quad \langle X'_i|H|S\rangle=iP'k_i. \tag{2}$$

Inversion symmetry would forbid the three couplings from being nonzero together, because a closed path through them reverses sign under inversion.

Fold the p states into the s band at energy $E$. The valence Hamiltonian is $-E_g-\Delta/3+(\Delta/3)\mathbf L\cdot\boldsymbol\sigma$, where $(L_m)_{ij}=-i\epsilon_{mij}$. Since $\mathbf L\cdot\boldsymbol\sigma$ has eigenvalues $1$ and $-2$, the valence resolvent is $a+b\,\mathbf L\cdot\boldsymbol\sigma$ with

$$a+b=\frac1{E+E_g},\quad a-2b=\frac1{E+E_g+\Delta},\quad b=\frac{\Delta/3}{(E+E_g)(E+E_g+\Delta)}. \tag{3}$$

In the path S, valence, upper p, S, the last two couplings produce the vector $\mathbf w=2(k_yk_z,k_zk_x,k_xk_y)$. The spin part then contains

$$k_i(\mathbf L\cdot\boldsymbol\sigma)_{ij}w_j=-i\boldsymbol\sigma\cdot(\mathbf k\times\mathbf w)=-2i\,\boldsymbol\sigma\cdot\boldsymbol\kappa .$$

For example, $(\mathbf k\times\mathbf w)_x=2k_xk_y^2-2k_xk_z^2=2\kappa_x$. The three couplings supply $i^3=-i$, and the upper-state resolvent is $-1/(E'-E)$. The path therefore gives $2PP_mP'b\,\boldsymbol\sigma\cdot\boldsymbol\kappa/(E'-E)$. Its Hermitian conjugate doubles this term and cancels the imaginary spin-independent term from $a$. Hence

$$\gamma(E)=\frac{4PP_mP'}{3}\,\frac{\Delta}{(E+E_g)(E+E_g+\Delta)(E'-E)}. \tag{4}$$

The overall sign depends on the choice of crystal axes, since a quarter turn about $z$ reverses it. Band phases cancel around the closed path. For the projection, $\gamma$ is taken as a constant; its change with energy is sized in the example.

## Projection onto the subband

Write the unperturbed motion across the well as

$$H_z=\frac{\hbar^2k_z^2}{2m}+V(z),\qquad k_z=-i\frac{d}{dz}. \tag{5}$$

Take its lowest bound state $\varphi(z)$, normalized and nondegenerate apart from spin. There is no magnetic field, so $\varphi$ can be chosen real. The in-plane components $k_x,k_y$ are numbers. To first order in $\gamma$, the spin Hamiltonian is the average of Eq. (1) over $\varphi$.

Two averages are needed. Because $\varphi$ vanishes at infinity,

$$\langle k_z\rangle=-i\int\varphi\varphi'\,dz=-\frac i2\left[\varphi^2\right]_{-\infty}^{\infty}=0. \tag{6}$$

This does not require a symmetric well. For the second power, integration by parts gives

$$Q\equiv\langle k_z^2\rangle=-\int\varphi\varphi''\,dz=-[\varphi\varphi']_{-\infty}^{\infty}+\int(\varphi')^2dz=\int(\varphi')^2dz>0. \tag{7}$$

A bound electron has no mean momentum across the well, but it must have a mean squared momentum. In Eq. (1), the $\sigma_z$ term is linear in $k_z$ and vanishes. The other two become $k_x(k_y^2-Q)$ and $k_y(Q-k_x^2)$. Therefore

$$H_{\rm 2D}=\beta(\sigma_yk_y-\sigma_xk_x)+\gamma(\sigma_xk_xk_y^2-\sigma_yk_yk_x^2),\qquad \boxed{\beta=\gamma Q}. \tag{8}$$

The first term is the required linear coupling. The second is the remaining cubic coupling, negligible when $k^2=k_x^2+k_y^2\ll Q$.

The linear term has a simple meaning for motion along $x$. For spin $\sigma_x=\pm1$, the term $-\gamma k\sigma_xk_z^2$ changes the coefficient of $k_z^2$ in Eq. (5) from $\hbar^2/2m$ to $\hbar^2/2m\mp\gamma k$. The two spins thus have different effective masses across the well and different confinement energies. The first-order change of an energy is the average of the changed operator, $\mp\gamma kQ$, so the splitting is $2\gamma Qk$.

## Splitting, spin axis and angular harmonics

Equation (8) has the form $\boldsymbol\sigma\cdot\mathbf B$, with

$$\mathbf B=\gamma\big(k_x(k_y^2-Q),\;k_y(Q-k_x^2)\big). \tag{9}$$

Its eigenvalues are $\pm|\mathbf B|$. Expanding the squares,

$$\frac{|\mathbf B|^2}{\gamma^2}=Q^2k^2-4Qk_x^2k_y^2+k_x^2k_y^2k^2. \tag{10}$$

Set $k_x=k\cos\theta$ and $k_y=k\sin\theta$, so that $k_x^2k_y^2=(k^4/4)\sin^22\theta$. The full splitting is

$$\delta(k,\theta)=2\gamma k\sqrt{Q^2-Qk^2\sin^22\theta+\tfrac14k^4\sin^22\theta}, \tag{11}$$

where $\gamma>0$ is assumed; otherwise $|\gamma|$ stands in front. Along [100] it is $2\gamma Qk$. Along [110] the square root is $|Q-k^2/2|$, and the cubic term keeps the splitting below its linear value for $k^2<4Q$. In this model the [110] splitting vanishes at $k^2=2Q$.

At small $k$ the splitting is isotropic, but the direction of the field is not tied rigidly to $\mathbf k$:

$$\mathbf B\simeq\beta k(-\cos\theta,\sin\theta). \tag{12}$$

For $\beta>0$ it is antiparallel to $\mathbf k$ along [100], parallel along [010] and perpendicular along [110]. As $\mathbf k$ turns counterclockwise, $\mathbf B$ turns clockwise. The lower state has its spin opposite to $\mathbf B$.

The cubic term also contains a part with this same angular pattern. The identities

$$\cos\theta\sin^2\theta=\frac{\cos\theta-\cos3\theta}{4},\qquad \sin\theta\cos^2\theta=\frac{\sin\theta+\sin3\theta}{4} \tag{13}$$

follow from writing the squares in terms of $\cos2\theta$ and expanding the products. Inserted in Eq. (9), they give

$$\mathbf B=\gamma k\left(Q-\frac{k^2}{4}\right)\binom{-\cos\theta}{\sin\theta}-\frac{\gamma k^3}{4}\binom{\cos3\theta}{\sin3\theta}. \tag{14}$$

A quantity sensitive to the first harmonic at the Fermi wavevector therefore sees $\gamma(Q-k_F^2/4)$, whereas the coefficient at vanishing $k$ is $\gamma Q$.

## Mean squared momentum in a finite well

Let $V=0$ for $|z|<a=L/2$ and $V=V_0$ outside, with the same mass everywhere. The ground state is

$$\varphi=\begin{cases}A\cos qz,&|z|<a\\ A\cos(qa)\,e^{-\kappa_b(|z|-a)},&|z|>a\end{cases} \tag{15}$$

with $E_1=\hbar^2q^2/2m$ and $V_0-E_1=\hbar^2\kappa_b^2/2m$. Continuity of $\varphi'$ gives

$$q\tan qa=\kappa_b,\qquad c^2\equiv\cos^2qa=\frac{q^2}{q^2+\kappa_b^2}. \tag{16}$$

The integral of $\cos^2qz$ over the well is $a+\sin(2qa)/2q$. By Eq. (16), $\sin(2qa)/2q=c^2\tan(qa)/q=\kappa_bc^2/q^2$. The two barriers together add $c^2/\kappa_b$, so normalization requires

$$\frac1{A^2}=a+\frac{\kappa_bc^2}{q^2}+\frac{c^2}{\kappa_b}=a+c^2\frac{q^2+\kappa_b^2}{q^2\kappa_b}=a+\frac1{\kappa_b}. \tag{17}$$

For $(\varphi')^2$, the well contributes $q^2(a-\kappa_bc^2/q^2)$ and the barriers $\kappa_b^2(c^2/\kappa_b)$, both times $A^2$. The terms in $c^2$ cancel:

$$Q=A^2q^2a=q^2\frac{\kappa_ba}{1+\kappa_ba}. \tag{18}$$

Thus $Q<q^2=2mE_1/\hbar^2$. The difference is potential energy: $E_1=\hbar^2Q/2m+V_0p_b$, where $p_b$ is the probability of finding the electron in the barriers. The barriers' share of $Q$ is

$$s_b=\frac{\kappa_bc^2}{q^2a}=\frac{\kappa_b}{(q^2+\kappa_b^2)a}. \tag{19}$$

For high barriers, write $qa=\pi/2-\epsilon$ with small $\epsilon$. Equation (16) gives $\epsilon\simeq q/\kappa_b$, hence $qa\simeq(\pi/2)/(1+1/\kappa_ba)$. With Eq. (18),

$$Q\simeq\left(\frac\pi L\right)^2\left(1+\frac1{\kappa_ba}\right)^{-3}\longrightarrow\left(\frac\pi L\right)^2 . \tag{20}$$

The leading fractional correction is $-3/\kappa_ba$, so penetration matters even when $\kappa_ba$ is several times one.

In the opposite limit of a very narrow well, let $K_0^2=2mV_0/\hbar^2=q^2+\kappa_b^2$. For $K_0a\ll1$ the state spreads far into the barriers, $q\simeq K_0$, and Eq. (16) gives $\kappa_b\simeq K_0^2a$. Equation (18) becomes $Q\simeq K_0^4a^2$. At fixed barrier height, $Q$ therefore vanishes for both very narrow and very wide wells and has a maximum between. The hard-wall law $L^{-2}$ fails in narrow wells.

If $\gamma$ differs between well and barrier, an operator order must be chosen. With $k_z\gamma(z)k_z$, the linear coefficient is

$$\beta=\int\gamma(z)(\varphi')^2dz. \tag{21}$$

The alternative $\frac12(\gamma k_z^2+k_z^2\gamma)$ equals $k_z\gamma k_z-\frac12\gamma''$, because $[k_z,[k_z,\gamma]]=-\gamma''$. The two choices differ by a term located at the interfaces, which bulk data do not determine.

## A channel in numbers

Take $L=10$ nm, $V_0=0.5$ eV, $m=0.045\,m_0$ and $\gamma=0.03$ eV nm$^3$. These are rough, round values in the regime of an InGaAs channel between InAlAs barriers. The density is $n=3\times10^{11}$ cm$^{-2}=0.003$ nm$^{-2}$. The full numerical output is printed with the program.

Matching gives $E_1=52.2$ meV, $q^2=0.0617$ nm$^{-2}$ and $\kappa_b=0.727$ nm$^{-1}$, so $\kappa_ba=3.64$. From Eqs. (18) and (8),

$$Q=0.0617\times\frac{3.64}{4.64}=0.0484\ {\rm nm^{-2}},\qquad \beta=0.03\times0.0484\ {\rm eV\,nm}=1.45\ {\rm meV\,nm}.$$

Hard walls of the same width would give $Q=0.0987$ nm$^{-2}$ and $\beta=2.96$ meV nm, about twice as much. The barriers hold 25% of $Q$ although, by $p_b=(E_1-\hbar^2Q/2m)/V_0$, they hold about 2% of the probability. The steep decay there makes $(\varphi')^2$ large. If $\gamma$ were zero in the barriers, Eq. (21) would reduce $\beta$ to about 1.09 meV nm. The symmetrized order would instead give $\gamma q^2(1-p_b)=1.81$ meV nm, so in this extreme case the ordering decides even the sign of the change.

With two spin states per wavevector, $k_F=\sqrt{2\pi n}=0.137$ nm$^{-1}$. The splitting at $k_F$ is

$$\delta_{100}=2\beta k_F=0.399\ {\rm meV},\qquad \delta_{110}=2\gamma k_F(Q-k_F^2/2)=0.321\ {\rm meV}.$$

The first-harmonic coefficient is 1.31 meV nm, 10% below $\beta$, and the third-harmonic one is 0.14 meV nm.

As a test of the projection, $H_z+\hbar^2k^2/2m+H_D$ was diagonalized with all powers of $k_z$ kept, using 121 plane waves in a period of 60 nm. At $k_F$ and $\theta=0,\,0.4,\,\pi/4,\,1.3$, the splittings agree with Eq. (11) within 0.3%. With a field of 0.1 MV/cm across the well, $\langle k_z\rangle$ remains zero to numerical accuracy, and Eq. (11) with the new $Q$ holds within 0.5% at the two angles tested, 0.3 and $\pi/4$. Coupling to higher subbands shifts both spin states at $k_F$ along [100] by about $-0.3$ µeV, tiny beside the 151 meV subband spacing.

The precession length follows from the two wavevectors at one energy along [100]. Rearranging $\hbar^2k_1^2/2m-\beta k_1=\hbar^2k_2^2/2m+\beta k_2$ gives $\hbar^2(k_1^2-k_2^2)/2m=\beta(k_1+k_2)$, and hence

$$k_1-k_2=\frac{2m\beta}{\hbar^2},\qquad \ell=\frac{2\pi}{k_1-k_2}=\frac{\pi\hbar^2}{m\beta}. \tag{22}$$

The Fermi energy above $E_1$ is $E_F=15.96$ meV, so $\hbar^2/2m=E_F/k_F^2=15.96/0.1373^2\approx847$ meV nm$^2$, which gives $\ell=3.7$ µm. This is the distance for one full turn without scattering. A rough mobility of $10^4$ cm$^2$/Vs gives a collision broadening $\hbar/\tau=2.6$ meV. The spin turns by about $\delta_{100}\tau/\hbar=0.4/2.6\approx0.15$ rad between collisions, so the splitting is not resolved as two separate levels.

## What a real channel changes

Nonparabolicity acts on both factors of $\beta$. Replacing the barrier mass by $0.075\,m_0$ gives $Q=0.0500$ nm$^{-2}$. Letting the masses also vary with energy, with the Kane factors $1+E/E_g$ in the well and $1+(E-V_0)/E_{g,b}$ in the barrier, gives $Q=0.0493$ nm$^{-2}$ and $E_1=48.8$ meV. The gaps are 0.75 and 1.5 eV, and the envelope alone is normalized. These changes in $Q$ are 2 to 3% of the equal-mass value.

The reduction of the bulk coupling is larger. With $\Delta=0.33$ eV, $E'=3.5$ eV and $P=0.82$ eV nm fixed by the mass, the 14-band splitting at $k=\sqrt Q$ along [110] is 0.89 of the cubic law. The other two couplings were set to 0.1 eV nm; their product cancels from this ratio at leading order. Couplings large enough to give $\gamma=0.03$ eV nm$^3$, such as $P_m=0.77$ and $P'=0.3$ eV nm with $P$ refitted to the mass, lower the ratio to 0.87. This suggests a reduction of roughly 10% from the well material, though a bulk wave is only a stand-in for the confined state. The barriers hold a quarter of $Q$, and their larger gap makes $\gamma$ smaller there. If the momentum couplings are the same in both materials, the total reduction of $\beta$ in this model is about 20 to 25%, depending on the size of $P_m$ and $P'$.

A one-sided gate breaks the symmetry of the well and adds Rashba coupling. In second order, the valence states contribute $P^2k_ib(z)(\mathbf L\cdot\boldsymbol\sigma)_{ij}k_j$. If a potential energy $U(z)$ shifts all bands together, $b$ varies with $z$, and the commutator $[k_z,b]=-ib'$ leaves

$$H_R=\alpha(\sigma_xk_y-\sigma_yk_x),\qquad \alpha=\frac{P^2}{3}\left[\frac1{E_g^2}-\frac1{(E_g+\Delta)^2}\right]\frac{dU}{dz}. \tag{23}$$

The bracket comes from differentiating $b$, written as $\frac13[1/(E_g-U)-1/(E_g+\Delta-U)]$ at the band edge. If the electric field is zero on one side of the charge sheet, its mean over the electrons is $en/2\varepsilon=0.019$ MV/cm for relative permittivity 14. This gives $\alpha\approx0.4$ meV nm. It is an order-of-magnitude estimate: the mean force on a bound electron is zero, and band offsets at the interfaces, omitted here, contribute as well.

Along [110] the two linear fields oppose each other for positive $\alpha$ and $\beta$; along $[1\bar10]$ they add. The linear splittings become $2k|\beta-\alpha|$ and $2k(\beta+\alpha)$, a change of very roughly 30% either way with this estimate. A uniform field of this size raises $Q$ itself by only 0.2%. Bending by the channel charge acts the other way, and the net effect lowers $Q$ by less than 1% in both a symmetric and a one-sided well.

The chosen density is low for a transistor in its on state. At $10^{12}$ cm$^{-2}$, with $Q$ held fixed, $k_F^2=0.063$ nm$^{-2}$ exceeds $Q$. The first-harmonic coefficient falls to about 1.0 meV nm, and the Rashba estimate, proportional to $n$, rises to a comparable size. The linear Dresselhaus term then no longer describes the channel alone. Temperature acts in the same direction: at 300 K and the original density, the mean $k^2$ is 0.036 nm$^{-2}$, against 0.009 at zero temperature, and the first-harmonic coefficient averaged over the electrons lies 18% below $\beta$. The second subband's Boltzmann factor is 0.003, so one subband still suffices. The value of $\gamma$ is itself rough, and any error in it passes to $\beta$ in the same proportion.

## Values computed for the example and the checks

```
well width: 10 nm
barrier height: 0.5 eV
effective mass: 0.045 m0
bulk gamma: 0.03 eV nm^3
electron density: 3e+11 cm^-2
gap: 0.75 eV
valence spin-orbit splitting: 0.33 eV
upper p level above band edge: 3.5 eV
barrier mass (sizing only): 0.075 m0
barrier gap (sizing only): 1.5 eV
relative permittivity: 14
mobility: 1e+04 cm2/Vs
subband energy E1: 52.22 meV
E2 - E1, plane waves: 151.1 meV
well wavenumber q: 0.2483 nm^-1
q^2 = 2 m E1/hbar^2: 0.06168 nm^-2
barrier decay constant: 0.7272 nm^-1
Q = <kz^2>, closed form: 0.04837 nm^-2
Q, plane waves: 0.04837 nm^-2
Q, hard walls: 0.0987 nm^-2
barrier share of Q: 24.6 %
beta = gamma Q: 1.451 meV nm
beta with hard-wall Q: 2.961 meV nm
Fermi wavevector: 0.1373 nm^-1
Fermi energy above E1: 15.96 meV
kF^2/(4Q): 0.0974
splitting at kF [100], formula: 0.3985 meV
splitting at kF [100], full H: 0.3985 meV
splitting at kF [110], formula: 0.3208 meV
splitting at kF [110], full H: 0.3208 meV
first-harmonic strength at kF: 1.31 meV nm
third-harmonic strength at kF: 0.1414 meV nm
precession length [100]: 3.666 um
Q with barrier mass: 0.04995 nm^-2
Q with nonparabolic masses: 0.04931 nm^-2
E1 with nonparabolic masses: 48.84 meV
Kane P from the mass: 0.8217 eV nm
bulk splitting at k=sqrt(Q) [110] / cubic law: 0.891
one-sided gate mean field: 0.0194 MV/cm
Q with that tilt: 0.04845 nm^-2
Q with symmetric charge bending: 0.04809 nm^-2
Rashba estimate at that field: 0.4 meV nm
second-order common shift at kF: -0.26 ueV
kT at 300 K: 25.85 meV
mean k^2 at 300 K: 0.0356 nm^-2
mean k^2 at 0 K: 0.00942 nm^-2
exp(-(E2-E1)/kT) at 300 K: 0.0029
collision broadening hbar/tau: 2.57 meV
```
